# Gate bias of maximum hot-electron luminescence: how the peak responds

**The question.** A model AlGaN/GaN power transistor is pulsed at a drain bias $V$ of 100 V while its gate voltage is swept. Its hot-electron light passes through a maximum. Which way does that maximum move, and how far, when one bias or device parameter is changed?

**At $I=gu$: what is held fixed.** Voltages are measured from the source. The overdrive is $u=V_G-V_T$, with gate voltage $V_G$ and threshold $V_T$, and the saturated drain current is $I=gu$. The pulses are taken to be so short that temperature and trapped charge stay constant during a sweep. The transconductance $g$, the threshold and the other model parameters are treated as independent of $u$ and $V$.

**At $F=(V-au)/d$: where $a$ comes from.** The model divides the drain bias into three parts. The gated channel takes $u$, and a drain-side series resistance $R$ takes $RI$. The remainder falls uniformly over a length $d$ at the drain edge of the gate, where the field is

$$F=\frac{V-au}{d},\qquad a=1+Rg .$$

Current and field are both positive for $0<u<V/a$, which is the range considered.

**At $\exp(-b/F)$: what $b$ means.** An electron of charge magnitude $q$ gains an energy $E$ in a free flight of length $E/(qF)$. If free paths are exponentially distributed with mean $\lambda$, the probability of a flight at least this long is $\exp(-b/F)$, with $b=E/(q\lambda)$. The emission is taken to be the current times this factor over the whole range, with a fixed proportionality constant omitted. With $x=au$ and $B=bd$,

$$L=I\,e^{-b/F}=\frac{g}{a}\,x\,\exp\!\left(-\frac{B}{V-x}\right).$$

**At "the maximum": why there is one peak.** The logarithmic slope is

$$\frac{\partial\ln L}{\partial x}=\frac1x-\frac{B}{(V-x)^2}. \tag{1}$$

The first term is the gain from more electrons, and the second is the loss from a weaker field. As $x$ runs from 0 to $V$, the gain falls and the loss rises, so the slope decreases steadily from $+\infty$ to $-\infty$. It vanishes once, at a maximum $x_*$ that obeys

$$(V-x_*)^2=Bx_* . \tag{2}$$

**At the square root: why the minus sign.** Equation (2) is the quadratic $x_*^2-2(V+B/2)x_*+V^2=0$. Its two positive roots have the product $V^2$, so the larger exceeds $V$ and lies outside the range. The smaller gives

$$a u_*=V+\frac B2-\sqrt{BV+\frac{B^2}{4}},\qquad V_{G*}=V_T+u_* . \tag{3}$$

Define $s=x_*/V$, which lies between 0 and 1. By (2), $B/(V-x_*)=(1-s)/s$, so the current and the emission at the peak are

$$I_*=\frac{x_*}{R+1/g},\qquad L_*=I_*\exp\!\left(-\frac{1-s}{s}\right). \tag{4}$$

**The reference case.** Assume the following model parameters:

- transconductance $g$ = 0.2 A/V and series resistance $R$ = 15 Ω;
- threshold $V_T$ = −3 V;
- high-field length $d$ = 1000 nm and mean free path $\lambda$ = 2 nm;
- required electron energy $E$ = 2 eV.

All numerical results below belong to this model. The parameters give $a$ = 4.0 and $B$ = 1000 V. The peak lies at an overdrive of 2.10 V, where the field is 9.16 × 10⁵ V/cm and $s$ = 0.0839.

**Before changing anything: four exponents.** Taking the logarithmic differential of (2) gives

$$\frac{2}{V-x_*}(\mathrm dV-\mathrm dx_*)=\frac{\mathrm dB}{B}+\frac{\mathrm dx_*}{x_*}.$$

Collecting the terms in $\mathrm dx_*$, at fixed $a$,

$$\frac{\partial\ln u_*}{\partial\ln V}=\frac{2}{1+s},\qquad \frac{\partial\ln u_*}{\partial\ln B}=-\frac{1-s}{1+s}. \tag{5}$$

The displacement of the peak does not affect its height to first order, because the slope (1) vanishes there. We may therefore differentiate $\ln L$ at fixed $x$ and then use (2):

$$\frac{\partial\ln L_*}{\partial\ln V}=\frac{BV}{(V-x_*)^2}=\frac1s,\qquad \frac{\partial\ln L_*}{\partial\ln B}=-\frac{1-s}{s}. \tag{6}$$

If a parameter is multiplied by $k$, a quantity with exponent $S$ is estimated to be multiplied by $k^S$.

**Change 1: the drain bias rises to 120 V.** At the old peak the gain term in (1) is unchanged and the loss term is smaller. The slope there is now positive, so the peak moves to higher gate voltage. By (5) the overdrive grows faster than $V$ but more slowly than $V^2$. The exponents are 1.85 for position and 11.9 for height. They predict factors of 1.400 in $u_*$ and 8.78 in $L_*$.

**Change 2: the high-field region lengthens to 1500 nm.** Now $B$ grows in proportion to $d$. The loss term grows, so the peak moves to lower gate voltage. The field is weaker at every overdrive, so the peak is also dimmer. The exponents are −0.845 for position and −10.9 for height, predicting factors of 0.710 and 0.0120.

**Change 3: the required energy rises to the band gap.** Set $E$ equal to the gap of GaN, 3.44 eV at 300 K (compiled value, Wing 2021). This multiplies $B$ by 1.72, while the current and field at each overdrive stay as they were. The peak again moves down and dims, by predicted factors of 0.632 and 0.00269. In this model, light that requires more energetic electrons peaks at a lower gate voltage.

**Change 4: the series resistance rises to 30 Ω.** Let this represent charge trapped in the drain access region before the sweep. Since (2) contains neither $R$ nor $g$, $x_*$ stays fixed. The same voltage drop is now reached at a smaller overdrive. Both $u_*$ and $L_*$ scale as $1/a$, and so both are multiplied by 0.571.

**Change 5: the transconductance falls to 0.16 A/V.** Again $x_*$ stays fixed, but $a$ decreases, so $u_*$ rises by the factor 1.18. The height scales as $g/a$ and is multiplied by 0.941. The larger overdrive restores part of the lost current.

**Change 6: the threshold shifts by +0.5 V.** Let this represent negative charge trapped under the gate. The emission depends on $V_G$ and $V_T$ through their difference, so the whole curve moves up by this voltage with its height and shape unchanged.

**The calculation.** Each row follows from (3) and (4), with one change made to the reference case. The ratios are taken to the reference values.

| Case | $u_*$ (V) | $V_{G*}$ (V) | $I_*$ (A) | $u_*$ ratio | $L_*$ ratio |
|---|---|---|---|---|---|
| Reference | 2.10 | -0.90 | 0.420 | 1 | 1 |
| 1: higher $V$ | 2.93 | -0.07 | 0.586 | 1.397 | 7.50 |
| 2: longer $d$ | 1.48 | -1.52 | 0.295 | 0.703 | 0.00462 |
| 3: higher $E$ | 1.31 | -1.69 | 0.261 | 0.622 | 4.50 × 10⁻⁴ |
| 4: higher $R$ | 1.20 | -1.80 | 0.240 | 0.571 | 0.571 |
| 5: lower $g$ | 2.47 | -0.53 | 0.395 | 1.18 | 0.941 |
| 6: higher $V_T$ | 2.10 | -0.40 | 0.420 | 1 | 1 |

**Why the first three estimates lie above the table.** Equation (2) reads $(1-s)^2/s=B/V$, and its left side decreases with $s$. Raising $V$ therefore raises $s$ and lowers both drain-bias exponents. Raising $B$ lowers $s$ and makes both $B$ exponents more negative. In either case the exponent falls along the way, so a power law with its starting value overestimates the ratio. The predictions for changes 4 to 6 are scalings that hold for finite changes, and they agree with the table.

**Reading a shift backwards.** By (4), the emission per unit current at the peak, $L_*/I_*$, is fixed by $B/V$ and decreases as that ratio grows. At constant drain bias, a change in $L_*/I_*$ therefore identifies a change in $B$. The other three changes leave it unaltered and differ in their signs: higher resistance dims the peak and moves it down, lower transconductance dims it and moves it up, and a threshold shift moves it at constant height.